# Integral-breadth diffraction size of spherical crystallites with lognormal diameters

## Problem

A polycrystalline metal film consists of spherical crystallites. Their diameters $D$ are lognormally distributed by number: $\ln D$ is normal with mean $\ln m$ and standard deviation $\sigma$. The logarithm is natural, and $m$ is the number median. The size of the crystallites is to be read from the breadth of an X-ray diffraction line.

Let $S=2\sin\theta/\lambda$, with $\lambda$ the wavelength and $2\theta$ the scattering angle. A line is centred at $s_0=1/d$, where $d$ is the plane spacing, and $s=S-s_0$ is the distance from its centre. The integral breadth $\beta$ is the area of the line divided by its peak height, on the $s$ scale. The integral-breadth size is $L=1/\beta$.

Assume kinematic scattering of monochromatic radiation, no strain, no lattice faults and no instrumental broadening. Different crystallites scatter incoherently, and their orientations are independent of their sizes.

(a) Show that for one convex crystallite $L$ is the volume-weighted mean length of the columns parallel to the diffraction vector, and evaluate it for a sphere.

(b) Find the line profile of a sphere and its decay far from the peak.

(c) Show that for the lognormal ensemble with $\sigma=0.4$, $L$ is about 1.31 times the median diameter.

(d) A tungsten film has $m=12$ nm and $\sigma=0.4$. Find the breadth of its 110 line, taken with Cu K$\alpha_1$ radiation. How far does an error in $\sigma$ shift the median inferred from a measured $L$?

(e) Estimate how strain, the instrument, a finite scan, elongated grains and the film thickness change the apparent size.

## Solution

### (a) Columns along the diffraction vector

Close to a Bragg peak the sum over unit cells can be replaced by an integral over the crystallite's volume. Apart from a constant factor, the amplitude at a displacement $\mathbf q$ from the reciprocal-lattice point is

$$F(\mathbf q)=\int_V e^{2\pi i\mathbf q\cdot\mathbf r}\,d^3r .$$

Take $z$ along the diffraction vector. At a given angle the detector receives intensity from crystallites of slightly different orientations, so $|F|^2$ is summed over a sphere of constant $|\mathbf S|$. Near the peak this sphere is replaced by its tangent plane, a step examined in part (e):

$$I(s)=\iint |F(q_x,q_y,s)|^2\,dq_x\,dq_y .$$

For each $(x,y)$ the crystallite contains a column of length $c(x,y)$. The integral over $z$ gives

$$f(x,y)=\int_{\rm column}e^{2\pi i s z}\,dz,\qquad |f|^2=\frac{\sin^2(\pi s c)}{\pi^2s^2}.$$

The position of the column along $z$ affects only the phase of $f$. Since $F$ is the two-dimensional Fourier transform of $f$, Parseval's theorem gives

$$I(s)=\iint \frac{\sin^2(\pi s c)}{\pi^2 s^2}\,dx\,dy. \tag{1}$$

The columns therefore contribute independently. As $s\to0$ the integrand tends to $c^2$. Its area follows from $\int_{-\infty}^{\infty}(\sin^2u/u^2)\,du=\pi$ with $u=\pi sc$:

$$\int_{-\infty}^{\infty}\frac{\sin^2(\pi sc)}{\pi^2s^2}\,ds=\frac{c}{\pi}\int_{-\infty}^{\infty}\frac{\sin^2u}{u^2}\,du=c .$$

Hence

$$L=\frac{\text{height}}{\text{area}}=\frac{\iint c^2\,dx\,dy}{\iint c\,dx\,dy}. \tag{2}$$

The denominator is the volume $V$, and $c\,dx\,dy/V$ is the fraction of the volume lying in the columns through $dx\,dy$. Equation (2) is thus a mean of $c$ weighted by volume.

For a sphere of radius $R=D/2$, $c=2\sqrt{R^2-r^2}$ at distance $r$ from the axis. With $u=R^2-r^2$ and $2r\,dr=-du$,

$$\int_0^R c\,2\pi r\,dr=2\pi\int_0^{R^2}\!\sqrt u\,du=\frac{4\pi R^3}{3}=\frac{\pi D^3}{6},$$

$$\int_0^R c^2\,2\pi r\,dr=4\pi\int_0^{R^2}\!u\,du=2\pi R^4=\frac{\pi D^4}{8}.$$

The ratio is

$$L_{\rm sphere}=\frac{\pi D^4/8}{\pi D^3/6}=\frac34D .$$

The size is smaller than the diameter because columns away from the axis are shorter. The replacement of atoms by a continuum is harmless here. Atoms counted in the [110] columns of a bcc tungsten sphere 12 nm across, with sums taken over eight random positions of its centre, give 9.002 nm; the formula gives 9.000 nm. The third decimal depends on the positions drawn: other sets of eight give 9.003 to 9.005 nm.

### (b) The line profile of a sphere

From $c^2=4(R^2-r^2)$ one has $c\,dc=-4r\,dr$, so the area element is $2\pi r\,dr\to(\pi/2)\,c\,dc$ with $c$ running from 0 to $D$. Equation (1) becomes

$$I(s)=\frac{1}{2\pi s^2}\int_0^D c\,\sin^2(\pi sc)\,dc .$$

Write $\sin^2(\pi sc)=\tfrac12(1-\cos kc)$ with $k=2\pi s$, and integrate by parts:

$$\int_0^D c\,\sin^2(\pi sc)\,dc=\frac{D^2}{4}-\frac{D\sin kD}{2k}+\frac{1-\cos kD}{2k^2}.$$

Now set $x=\pi sD$, so that $kD=2x$ and $1-\cos 2x=2\sin^2x$. The right side is $\frac{D^2}{4}\left[1-\frac{\sin2x}{x}+\frac{\sin^2x}{x^2}\right]$, and $1/s^2=\pi^2D^2/x^2$. Therefore

$$I(s)=\frac{\pi D^4}{8}\,g(x),\qquad g(x)=\frac1{x^2}-\frac{\sin2x}{x^3}+\frac{\sin^2x}{x^4}. \tag{3}$$

For small $x$ the terms in $1/x^2$ cancel and the constants give $\frac43-\frac13=1$. Thus $g(0)=1$, and the prefactor is the peak height found in part (a). For large $x$, $g\to1/x^2$. This slow decay comes from the sharp surface of the crystallite, and it matters for a scan of finite width.

### (c) The lognormal ensemble

Intensities add. The ensemble's peak height is proportional to $\langle D^4\rangle$ and its area to $\langle D^3\rangle$, where the brackets are averages by number. All the peaks lie at $s=0$, so

$$L=\frac{(\pi/8)\langle D^4\rangle}{(\pi/6)\langle D^3\rangle}=\frac34\frac{\langle D^4\rangle}{\langle D^3\rangle}. \tag{4}$$

Put $D=me^{\sigma z}$, with $z$ a standard normal variable. Completing the square, $n\sigma z-\tfrac12z^2=\tfrac12n^2\sigma^2-\tfrac12(z-n\sigma)^2$, gives

$$\langle D^n\rangle=\frac{m^n}{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{n\sigma z-z^2/2}\,dz=m^ne^{n^2\sigma^2/2}. \tag{5}$$

The remaining Gaussian integral is $\sqrt{2\pi}$, whatever its centre. The exponents for $n=4$ and $n=3$ differ by $(16-9)\sigma^2/2$, so that

$$\boxed{L=\frac34\,m\,e^{7\sigma^2/2}}$$

For $\sigma=0.4$ the exponent is $3.5\times0.16=0.56$, and

$$\frac Lm=0.75\,e^{0.56}=1.313 .$$

This is the stated factor of about 1.31. Random chords through three million spheres drawn from this distribution, weighted by volume, give 1.312. Numerical integration of the profile summed over sizes gives 1.313.

Two effects compete. The spherical shape lowers $L$ below the diameter, while the volume weighting favours large crystallites. As $\sigma\to0$ only the shape remains and $L\to3m/4$. The two effects balance, with $L=m$, at $\sigma^2=\frac27\ln\frac43$.

The factor depends on which median is meant. Weighting a lognormal distribution by $D^3$ leaves $\sigma$ unchanged and moves the median to $m_V=me^{3\sigma^2}$. In terms of this volume median,

$$L=\tfrac34\,m_V\,e^{\sigma^2/2},$$

which is smaller than $m_V$ for $\sigma=0.4$. The factor 1.31 belongs to the number median, in which each grain counts once whatever its size.

One value of $L$ cannot determine both $m$ and $\sigma$. The tails supply a second size. Averaging (3) over diameters at large $s$ gives

$$\frac{I(s)}{I(0)}\to\frac{\langle D^2\rangle}{\pi^2s^2\langle D^4\rangle}=\frac{1}{2\pi^2LL_As^2},\qquad L_A=\frac23\frac{\langle D^3\rangle}{\langle D^2\rangle}=\frac23\,m\,e^{5\sigma^2/2}. \tag{6}$$

The equality follows from $1/(LL_A)=\frac43\cdot\frac32\,\langle D^2\rangle/\langle D^4\rangle$. Since $L/L_A=\frac98e^{\sigma^2}$, the width follows from $\sigma^2=\ln(8L/9L_A)$. This requires tails free of background errors and of other broadening, and it is a sensitive route: for $\sigma=0.4$, an error of 10% in the tail intensity alone changes the inferred $\sigma$ to about 0.51 or 0.23.

### (d) A tungsten film

Assume a lattice parameter of 0.3165 nm for bcc tungsten; it sets the position of the line, while $L$ does not depend on it. Then $d=0.3165/\sqrt2=0.2238$ nm. With $\lambda=0.15406$ nm,

$$\sin\theta=\frac{0.15406}{2\times0.2238}=0.344,\qquad 2\theta=40.26^\circ .$$

The moment ratio $\langle D^4\rangle/\langle D^3\rangle$ is 21.01 nm, so

$$L=0.75\times21.01=15.76\ \text{nm},\qquad \beta=\frac1L=0.0635\ \text{nm}^{-1}.$$

Differentiating $S=2\sin\theta/\lambda$ gives $dS=(\cos\theta/\lambda)\,d(2\theta)$. On the angular scale the breadth is therefore

$$\beta_{2\theta}=\frac{\lambda}{L\cos\theta}=\frac{0.15406}{15.76\times0.939}=0.0104\ \text{rad}=0.597^\circ .$$

This is the Scherrer equation with constant one. The full width at half maximum is different, at $0.443^\circ$. Putting it into the same equation would give 21.23 nm, which is 35% above $L$. The factor 1.31 must be used with the integral breadth.

For the inverse problem, the logarithmic derivative of the boxed result is

$$\frac{d\ln L}{d\sigma}=7\sigma=2.80 .$$

At fixed $m$, $L/m$ is 1.152 for $\sigma=0.35$ and 1.524 for $\sigma=0.45$. If $L=15.76$ nm has been measured, the inferred median is $15.76/1.152=13.7$ nm in the first case and $15.76/1.524=10.3$ nm in the second. An uncertainty of 0.05 in $\sigma$ thus moves the 12 nm median by about 14% either way. An independent estimate of $\sigma$ is needed before $L$ is converted into a median.

### (e) Departures from the model

Each effect below is applied alone, with $m$ and $\sigma$ held fixed. Percentages are relative to $L=15.76$ nm.

**Strain and instrument.** Suppose that each crystallite has a uniform strain $\varepsilon$ along the diffraction vector, and that the strains are normally distributed with zero mean, independently of size. Because $s_0=1/d$, a small strain shifts a peak by $-\varepsilon/d$. The line is then convolved with a Gaussian of standard deviation $w=\varepsilon_{\rm rms}/d$.

To find the new peak height, note that $\sin^2(\pi sc)/(\pi s)^2$ is the Fourier transform of the triangle $c-|t|$ on $|t|<c$. Summing the triangles over the columns of a sphere, for $0\le t\le D$, gives

$$A(t)=\frac1V\,\frac\pi2\int_t^Dc\,(c-t)\,dc=1-\frac{3t}{2D}+\frac{t^3}{2D^3}.$$

For the ensemble, let $\bar A(t)$ be the average of $A$ weighted by $D^3$, with $A=0$ for $t>D$. The profile of unit area is the Fourier transform of $\bar A$. Convolution multiplies $\bar A$ by $e^{-2\pi^2w^2t^2}$ and leaves the area unchanged, so the apparent size is

$$L'=2\int_0^\infty\bar A(t)\,e^{-2\pi^2w^2t^2}\,dt .$$

An assumed rms strain of 0.2% gives $w=0.002/0.2238=0.0089$ nm$^{-1}$ and $L'=14.21$ nm, a change of −9.8%. A Gaussian instrumental width of $0.06^\circ$ at half maximum gives 15.58 nm, or −1.1%. This small value depends on the Gaussian shape. A Lorentzian of full width $\gamma$ on the $s$ scale multiplies $\bar A$ by $e^{-\pi\gamma t}$, which acts to first order in $\gamma$. With the same $0.06^\circ$ it lowers the size by about 12%, and the natural width of the Cu K$\alpha_1$ line, roughly $0.012^\circ$ here and close to Lorentzian, alone lowers it by about 2.6%. Real instrument profiles have a Lorentzian part and must be measured. In this strain model $w$ grows in proportion to $s_0$, whereas the size breadth of spheres is the same for every reflection on the $s$ scale. Comparing two orders of one reflection can therefore separate the two contributions.

**Finite scan.** If the line is integrated only for $|s|<s_e$, equation (6) gives the missing fraction of its area:

$$L\cdot2\int_{s_e}^\infty\frac{ds}{2\pi^2LL_As^2}=\frac{1}{\pi^2L_As_e}.$$

For a scan reaching $2^\circ$ on each side, $s_e=0.0349\times0.939/0.15406=0.213$ nm$^{-1}$. Also $L_A=\frac23\times12\,e^{0.4}=11.9$ nm. The missing fraction is about 0.040, which should raise $L$ by a factor $1/0.960$. Direct integration gives 16.41 nm, or +4.2%.

A flat background drawn through the intensities at the ends of the scan removes a further area $2s_eI(s_e)$. In the $1/s^2$ tail this equals the area already lost outside the window. The peak height also falls slightly. The combined result is 17.03 nm, or +8.1%. In this example the error from the tails is comparable with that from strain and has the opposite sign, so a plausible size does not show that either has been treated correctly.

**Shape.** Let the grains be spheroids of unchanged volume, with the long axis along the diffraction vector and aspect ratio $p$. Relative to a sphere, lengths along the axis are multiplied by $p^{2/3}$ and lateral lengths by $p^{-1/3}$. Every column is lengthened by $p^{2/3}$. The lateral scale cancels in (2), so $L$ is multiplied by $p^{2/3}$. For $p=1.5$ this gives 20.65 nm, or +31%, the largest of the changes considered here.

**Film thickness.** A lognormal distribution has no upper limit, but a grain cannot be taller than the film. Let $h$ be the thickness and $z_h=\ln(h/m)/\sigma$. If grains with $D>h$ are simply removed from the ensemble, repeating the integral in (5) up to $z_h$ gives

$$L_h=L\,\frac{\Phi(z_h-4\sigma)}{\Phi(z_h-3\sigma)},$$

where $\Phi$ is the cumulative normal distribution. For $h=60$ nm, $L_h=15.67$ nm, a change of −0.5%. If those grains are instead kept, centred in the film, with their columns cut to length $h$, the change is only −0.05%. The correction grows when $h$ approaches the diameters that dominate $\langle D^4\rangle$, near $me^{4\sigma^2}$.

**The tangent plane.** Let $\mathbf S$ make an angle $\alpha$ with the direction of the reciprocal-lattice point, and let $u$ be its distance from that point. Then $u^2=S^2+s_0^2-2Ss_0\cos\alpha$, and at fixed $S$ this gives $u\,du=Ss_0\sin\alpha\,d\alpha$. For a sphere $|F|^2$ depends on $u$ alone, so the sum over the true surface is

$$\int_0^\pi|F|^2\,2\pi S^2\sin\alpha\,d\alpha=\frac{S}{s_0}\,2\pi\int_{|S-s_0|}^{S+s_0}|F(u)|^2u\,du .$$

The tangent plane gives the same integral with an infinite upper limit and without the factor $S/s_0$. The part beyond $S+s_0$ lies far out in the tail; removing it lowers the area in the $2^\circ$ half-window by about 0.002%. The factor is $1+s/s_0$, whose second term is odd in $s$ and cancels in the area over a symmetric range. Over the $2^\circ$ half-window, this factor and the nonlinear relation between $S$ and $2\theta$ together change the area by about 0.001%. Other angular factors in the measured intensity are assumed to have been divided out.

**The real film.** The median, width, thickness and strain are assumed values chosen for illustration, not measurements of a particular tungsten film. The spherical shape is open to doubt, since deposited metal films can have columnar grains. So is the absence of lattice faults: dislocation walls and low-angle boundaries can divide a grain into smaller coherent domains, and $L$ then refers to the domains. In the symmetric geometry the diffraction vector lies along the film normal, so $L$ measures the mean column length in that direction, which is related to the grain height through the grain shape. The lateral spacing of grain boundaries, which matters for current flowing in the plane, is then not measured directly. Tungsten films may also contain the A15 phase. With an assumed lattice parameter of 0.504 nm, its 210 line lies only about $0.3^\circ$ from the bcc 110 line. This separation, which rises to about $0.7^\circ$ for a parameter of 0.509 nm, is smaller than or comparable with the integral breadth found above, so the phase must be excluded by means of other lines before the breadth is interpreted as size. The remaining values are listed in the numerical output.

## Numbers as computed

```
median diameter: 12.0 nm
logarithmic width: 0.40 (no unit)
lattice parameter, bcc W (rough): 0.3165 nm
wavelength Cu K-alpha1: 0.15406 nm
110 plane spacing: 0.2238 nm
two-theta of 110 line: 40.26 deg
sphere L/D from form factor: 0.75000 (no unit)
sphere L, formula 3D/4 at D = median: 9.000 nm
sphere L, counted atom columns: 9.002 nm
moment ratio <D^4>/<D^3>: 21.008 nm
ratio L/median, formula: 1.3130 (no unit)
ratio L/median, random chords: 1.3118 (no unit)
ratio L/median, summed profile: 1.3130 (no unit)
ratio L/median, overlap function: 1.3130 (no unit)
integral-breadth size L: 15.76 nm
integral breadth in s: 0.06347 1/nm
integral breadth in two-theta: 0.597 deg
full width at half maximum: 0.443 deg
1/FWHM size (constant one): 21.23 nm
sensitivity d ln L/d sigma: 2.80 (no unit)
L/median at width 0.35: 1.152 (no unit)
L/median at width 0.45: 1.524 (no unit)
rms strain assumed: 0.20 %
apparent L with strain: 14.21 nm
change by strain: -9.8 %
instrument FWHM assumed: 0.06 deg
apparent L with instrument: 15.58 nm
change by instrument: -1.1 %
scan half-window: 2.0 deg
apparent L, cut tails: 16.41 nm
change by cut tails: 4.2 %
apparent L, cut tails and background line: 17.03 nm
change by both: 8.1 %
line-area change by curvature: 0.001 %
grain aspect ratio assumed: 1.5 (no unit)
L of elongated grains: 20.65 nm
change by elongation: 31.0 %
film thickness: 60.0 nm
L without grains above thickness: 15.67 nm
change by thickness cutoff: -0.5 %
lattice parameter, A15 W (rough): 0.504 nm
two-theta of A15 210 line: 39.97 deg
separation from bcc 110 line: 0.30 deg
```
